# Conduction-Edge Mass of a Zinc-Blende Channel in the Kane Model: verification in Python

```python
"""Conduction-edge mass of a zinc-blende crystal in the eight-band model.

Result under test:
    m/m* = 1 + (E_P/3) * (2/E_g + 1/(E_g + D))
m: free electron mass, m*: conduction-edge mass, E_g: band gap,
D: spin-orbit splitting, E_P = 2 m P^2 / hbar^2: Kane energy,
P: Kane momentum parameter. Energies in eV, lengths in nm.
The reference side is direct diagonalization of the k.p matrix.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # hbar^2/2m, eV nm^2
KT = const.k * 300.0 / const.e                          # eV

# Angular momentum on real p orbitals, and Pauli matrices
L = np.zeros((3, 3, 3), complex)
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    L[a, b, c] = -1j
    L[a, c, b] = 1j
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L_SIGMA = sum(np.kron(L[a], PAULI[a]) for a in range(3))
DIRECTION = np.array([1.0, 2.0, 3.0]) / np.sqrt(14.0)


def levels(k, gap, split, kane, direction=DIRECTION, upper=None):
    """All k.p energies; upper = (height above edge, Kane energy) of a
    remote p triplet, or None for the eight-band model."""
    size = 4 if upper is None else 7
    kvec = k * np.asarray(direction)
    orbital = np.zeros((size, size), complex)
    orbital[0, 0] = gap
    orbital[range(1, 4), range(1, 4)] = -split / 3
    orbital[0, 1:4] = 1j * np.sqrt(kane * H2M) * kvec
    if upper is not None:
        orbital[range(4, 7), range(4, 7)] = gap + upper[0]
        orbital[0, 4:7] = 1j * np.sqrt(upper[1] * H2M) * kvec
    orbital[1:, 0] = orbital[0, 1:].conj()
    ham = np.kron(orbital, np.eye(2))
    ham[2:8, 2:8] += split / 3 * L_SIGMA
    return np.linalg.eigvalsh(ham) + H2M * k**2


def edge_energy(k, gap, split, kane, **options):
    """Conduction energy above the band edge."""
    return levels(k, gap, split, kane, **options)[6] - gap


def numeric_ratio(gap, split, kane, **options):
    """m/m* from the curvature of the diagonalized band."""
    def ratio(k):
        return edge_energy(k, gap, split, kane, **options) / (H2M * k**2)
    return (4 * ratio(0.01) - ratio(0.02)) / 3


def g(energy, split):
    return 2 / (3 * energy) + 1 / (3 * (energy + split))


def g_slope(energy, split):
    """Absolute value of dg/dE."""
    return 2 / (3 * energy**2) + 1 / (3 * (energy + split)**2)


def formula_ratio(gap, split, kane):
    return 1 + kane / 3 * (2 / gap + 1 / (gap + split))


def alpha_formula(gap, split, kane):
    light = 1 / formula_ratio(gap, split, kane)
    return (1 - light)**2 * g_slope(gap, split) / g(gap, split)


def mass_at_k(k, gap, split, kane):
    """hbar^2 k/(dE/dk) in units of m, from the closed form."""
    x = H2M * k**2
    reduced = gap + edge_energy(k, gap, split, kane) - x
    coupling = kane * g(reduced, split)
    return 1 / (1 + coupling / (1 + kane * x * g_slope(reduced, split)))


# Effective-mass sum over states, tested on a one-dimensional crystal
# (hbar = m = lattice constant = 1, second band at k = 0)
waves = 2 * np.pi * np.arange(-15, 16)
potential = sum(v * (np.eye(31, k=s) + np.eye(31, k=-s))
                for s, v in ((1, -5.0), (2, 3.0)))


def crystal(k):
    return np.diag((waves + k)**2 / 2) + potential


e0, states = np.linalg.eigh(crystal(0.0))
momentum = states.T @ np.diag(waves) @ states
sum_ratio = 1 + 2 * sum(momentum[1, n]**2 / (e0[1] - e0[n])
                        for n in range(31) if n != 1)
h = 0.005
curvature = (np.linalg.eigvalsh(crystal(h))[1] - 2 * e0[1]
             + np.linalg.eigvalsh(crystal(-h))[1]) / h**2
assert abs(sum_ratio / curvature - 1) < 1e-3

# Spin-orbit levels and weights of a p orbital along an arbitrary direction
so_values, so_states = np.linalg.eigh(L_SIGMA)
assert np.allclose(so_values, [-2, -2, 1, 1, 1, 1])
oriented = np.kron(DIRECTION.reshape(3, 1), np.eye(2))
overlap_low = so_states[:, :2].conj().T @ oriented
overlap_top = so_states[:, 2:].conj().T @ oriented
weight_low = overlap_low.conj().T @ overlap_low
weight_top = overlap_top.conj().T @ overlap_top
assert np.allclose(weight_low, np.eye(2) / 3)
assert np.allclose(weight_top, 2 * np.eye(2) / 3)

# Rough typical inputs; columns are InAs, GaAs
names = ("InAs", "GaAs")
gap_cold = (0.42, 1.52)
gap_warm = (0.35, 1.42)
splitting = (0.39, 0.34)
kane_energy = (22.0, 29.0)
mass_low = (0.023, 0.067)   # rough measured sizes, lower end
mass_high = (0.026, 0.067)  # rough measured sizes, upper end
width = 10.0                # nm
density_cm = 2e12           # cm^-2
kz = np.pi / width
kf = np.sqrt(2 * np.pi * density_cm * 1e-14)
ktot = np.hypot(kz, kf)
remote = (3.0, 3.0)         # round model values, eV

rows = {}


def keep(label, value):
    rows.setdefault(label, []).append(value)


for i in range(2):
    eg, so, ep = gap_cold[i], splitting[i], kane_energy[i]
    cold = (eg, so, ep)
    warm = (gap_warm[i], so, ep)
    ratio = formula_ratio(*cold)
    numeric = numeric_ratio(*cold)
    assert abs(numeric / ratio - 1) < 1e-5
    for axis in ([1, 0, 0], np.array([1, 1, 0]) / np.sqrt(2)):
        assert abs(numeric_ratio(*cold, direction=axis) / ratio - 1) < 1e-5
    pair = levels(0.3, *cold)[6:8]
    assert abs(pair[1] - pair[0]) < 1e-10
    # Limits of zero and very large spin-orbit splitting
    no_so = 1 + ep / eg
    assert abs(numeric_ratio(eg, 0.0, ep) / no_so - 1) < 1e-5
    big_so = 1 + 2 * ep / (3 * eg)
    assert abs(numeric_ratio(eg, 1e4, ep) / big_so - 1) < 1e-4
    # Nonparabolicity coefficient from the diagonalized band
    alpha = alpha_formula(*cold)

    def bend(k):
        eps = edge_energy(k, *cold)
        return (ratio * H2M * k**2 - eps) / eps**2
    alpha_numeric = (4 * bend(0.02) - bend(0.04)) / 3
    assert abs(alpha_numeric / alpha - 1) < 1e-3
    # Implicit dispersion and finite-k mass at device wave vectors
    for k in (kz, ktot):
        x = H2M * k**2
        reduced = warm[0] + edge_energy(k, *warm) - x
        assert abs(reduced - warm[0] - ep * x * g(reduced, so)) < 1e-10
        dk = 1e-4
        slope = ((edge_energy(k + dk, *warm) - edge_energy(k - dk, *warm))
                 / (H2M * ((k + dk)**2 - (k - dk)**2)))
        assert abs(slope * mass_at_k(k, *warm) - 1) < 1e-5
    # A remote p level above the edge makes the electron heavier
    shift = numeric_ratio(*cold, upper=remote) - numeric
    assert abs(shift + remote[1] / remote[0]) < 1e-3
    # Direction of the error against the rough measured sizes
    assert 1 / ratio < mass_low[i]

    keep("Gap, low temperature, rough input (eV)", eg)
    keep("Gap, 300 K, rough input (eV)", gap_warm[i])
    keep("Spin-orbit splitting, rough input (eV)", so)
    keep("Kane energy E_P, rough input (eV)", ep)
    keep("Kane parameter P (eV nm)", np.sqrt(ep * H2M))
    keep("Upper valence term 2E_P/(3E_g) (1)", 2 * ep / (3 * eg))
    keep("Split-off term E_P/(3(E_g+D)) (1)", ep / (3 * (eg + so)))
    keep("m/m*, formula (1)", ratio)
    keep("m/m*, diagonalization (1)", numeric)
    keep("Edge mass, formula (m)", 1 / ratio)
    keep("Edge mass, formula (1e-29 g)", const.m_e * 1e3 / ratio * 1e29)
    keep("Edge mass if splitting set to zero (m)", 1 / no_so)
    keep("Edge mass if splitting infinite (m)", 1 / big_so)
    keep("Edge mass with E_P 10 % lower (m)",
         1 / formula_ratio(eg, so, 0.9 * ep))
    for tag, mass in (("low", mass_low[i]), ("high", mass_high[i])):
        keep(f"Rough measured mass, {tag} end (m)", mass)
        keep(f"Formula error against {tag} end (%)",
             100 * (1 / ratio / mass - 1))
        keep(f"Missing m/m* against {tag} end (1)", 1 / mass - ratio)
        keep(f"E_P that would give {tag} end (eV)",
             (1 / mass - 1) / g(eg, so))
    keep("Change of m/m* by model remote level (1)", shift)
    keep("Nonparabolicity alpha, formula (1/eV)", alpha)
    keep("Nonparabolicity alpha, numeric (1/eV)", alpha_numeric)

    warm_mass = 1 / formula_ratio(*warm)
    k_thermal = brentq(lambda k: edge_energy(k, *warm) - 1.5 * KT, 1e-4, 2.0)
    bottom = edge_energy(kz, *warm)
    fermi = edge_energy(ktot, *warm)
    second = edge_energy(2 * kz, *warm)
    assert fermi < second  # one occupied subband at zero temperature filling
    assert warm_mass < mass_at_k(kz, *warm) < mass_at_k(ktot, *warm)
    keep("300 K: edge mass (m)", warm_mass)
    keep("300 K: edge mass change from low T (%)",
         100 * (warm_mass * ratio - 1))
    keep("300 K: bulk mass at energy 1.5 kT (m)", mass_at_k(k_thermal, *warm))
    keep("Channel: parabolic subband bottom (eV)", H2M * kz**2 / warm_mass)
    keep("Channel: Kane subband bottom (eV)", bottom)
    keep("Channel: second subband bottom (eV)", second)
    keep("Channel: Fermi level above bottom (eV)", fermi - bottom)
    keep("Channel: Fermi level above bottom (kT)", (fermi - bottom) / KT)
    keep("Channel: mass at subband bottom (m)", mass_at_k(kz, *warm))
    keep("Channel: mass at Fermi wave vector (m)", mass_at_k(ktot, *warm))
    keep("Channel: Fermi mass / edge mass (1)",
         mass_at_k(ktot, *warm) / warm_mass)

print(f"hbar^2/(2m) = {H2M:.6f} eV nm^2")
print(f"kT at 300 K = {KT:.5f} eV")
print(f"Plane-wave crystal, m/m* by sum over states = {sum_ratio:.4f}")
print(f"Plane-wave crystal, m/m* by curvature = {curvature:.4f}")
print(f"Weight on upper valence level = {weight_top[0, 0].real:.6f}")
print(f"Weight on split-off level = {weight_low[0, 0].real:.6f}")
print(f"Model remote level: height {remote[0]:.1f} eV, "
      f"Kane energy {remote[1]:.1f} eV")
print(f"Channel width = {width:.1f} nm, density = {density_cm:.1e} cm^-2")
print(f"k_z = {kz:.4f}, k_F = {kf:.4f}, total k = {ktot:.4f} nm^-1")
print(f"{'Quantity (unit)':<46}{names[0]:>10}{names[1]:>10}")
for label, pair in rows.items():
    print(f"{label:<46}{pair[0]:>10.4f}{pair[1]:>10.4f}")
print("checks complete")
```

It prints:

```
hbar^2/(2m) = 0.038100 eV nm^2
kT at 300 K = 0.02585 eV
Plane-wave crystal, m/m* by sum over states = -8.3259
Plane-wave crystal, m/m* by curvature = -8.3258
Weight on upper valence level = 0.666667
Weight on split-off level = 0.333333
Model remote level: height 3.0 eV, Kane energy 3.0 eV
Channel width = 10.0 nm, density = 2.0e+12 cm^-2
k_z = 0.3142, k_F = 0.3545, total k = 0.4737 nm^-1
Quantity (unit)                                     InAs      GaAs
Gap, low temperature, rough input (eV)            0.4200    1.5200
Gap, 300 K, rough input (eV)                      0.3500    1.4200
Spin-orbit splitting, rough input (eV)            0.3900    0.3400
Kane energy E_P, rough input (eV)                22.0000   29.0000
Kane parameter P (eV nm)                          0.9155    1.0511
Upper valence term 2E_P/(3E_g) (1)               34.9206   12.7193
Split-off term E_P/(3(E_g+D)) (1)                 9.0535    5.1971
m/m*, formula (1)                                44.9741   18.9164
m/m*, diagonalization (1)                        44.9741   18.9164
Edge mass, formula (m)                            0.0222    0.0529
Edge mass, formula (1e-29 g)                      2.0255    4.8156
Edge mass if splitting set to zero (m)            0.0187    0.0498
Edge mass if splitting infinite (m)               0.0278    0.0729
Edge mass with E_P 10 % lower (m)                 0.0246    0.0584
Rough measured mass, low end (m)                  0.0230    0.0670
Formula error against low end (%)                -3.3261  -21.0984
Missing m/m* against low end (1)                 -1.4959   -3.9911
E_P that would give low end (eV)                 21.2516   22.5400
Rough measured mass, high end (m)                 0.0260    0.0670
Formula error against high end (%)              -14.4808  -21.0984
Missing m/m* against high end (1)                -6.5126   -3.9911
E_P that would give high end (eV)                18.7418   22.5400
Change of m/m* by model remote level (1)         -1.0000   -1.0000
Nonparabolicity alpha, formula (1/eV)             2.0506    0.5589
Nonparabolicity alpha, numeric (1/eV)             2.0506    0.5589
300 K: edge mass (m)                              0.0189    0.0497
300 K: edge mass change from low T (%)          -14.8454   -5.9233
300 K: bulk mass at energy 1.5 kT (m)             0.0225    0.0520
Channel: parabolic subband bottom (eV)            0.1986    0.0756
Channel: Kane subband bottom (eV)                 0.1468    0.0725
Channel: second subband bottom (eV)               0.4089    0.2619
Channel: Fermi level above bottom (eV)            0.1276    0.0847
Channel: Fermi level above bottom (kT)            4.9355    3.2773
Channel: mass at subband bottom (m)               0.0321    0.0540
Channel: mass at Fermi wave vector (m)            0.0428    0.0590
Channel: Fermi mass / edge mass (1)               2.2631    1.1859
checks complete
```
